# Weibull Slopes of Ramped and Constant-Voltage Breakdown under Cumulative Damage: verification in Python

```python
# Result under test: if constant-voltage breakdown times are Weibull with slope
# beta and scale tau(V) = tau0*(V/v0)**(-n), and damage D = integral dt/tau(V(t))
# fixes the failure probability F = 1 - exp(-D**beta), then a ramp V = R*t from
# zero gives Weibull breakdown voltages with slope beta*(n+1) and scale
# Vc = v0*((n+1)*R*tau0/v0)**(1/(n+1)).
# Percolation origin: a device has many columns of m cells, the defective
# fraction grows as time**a, and the first full column is breakdown: beta = a*m.
# Units: volt, second, metre, ampere, kelvin unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq

# Rough typical values for an ultrathin SiO2 gate oxide
n = 40.0
growth_exponent = 0.6
cells_per_column = 2
beta = growth_exponent * cells_per_column
v0, tau0, ramp_rate = 3.0, 1000.0, 0.1
thickness, area, temperature = 2.0e-9, 10.0e-12, 398.0


def power_rate(exponent):
    return lambda v: (v / v0) ** exponent / tau0


def exponential_rate(v):
    return np.exp(n * (v / v0 - 1.0)) / tau0


def damage(v_end, rate, ramp=ramp_rate, start=0.0):
    value = quad(rate, start, v_end, epsabs=0.0, epsrel=1e-11, limit=200)[0]
    return value / ramp


def breakdown_voltage(age, rate, ramp=ramp_rate):
    return brentq(lambda v: np.log(damage(v, rate, ramp) / age),
                  0.5, 30.0, xtol=1e-12)


def log_slope(function, v, step=1e-4):
    up, down = v * (1 + step), v * (1 - step)
    return np.log(function(up) / function(down)) / np.log(up / down)


def scale_formula(exponent, ramp=ramp_rate):
    p = exponent + 1.0
    return v0 * (p * ramp * tau0 / v0) ** (1.0 / p)


# Ramp quantiles by quadrature and root finding, against the derived law
for n_try, beta_try in [(3.0, 0.8), (12.0, 2.0), (n, beta)]:
    probabilities = np.array([0.05, 0.5, 0.95])
    weibit = np.log(-np.log(1 - probabilities))
    volts = [breakdown_voltage(np.exp(w / beta_try), power_rate(n_try))
             for w in weibit]
    slopes = np.diff(weibit) / np.diff(np.log(volts))
    assert np.allclose(slopes, beta_try * (n_try + 1), rtol=1e-6)
    assert np.isclose(breakdown_voltage(1.0, power_rate(n_try)),
                      scale_formula(n_try), rtol=1e-8)
v05, v50, v95 = volts
t05, t50, t95 = tau0 * np.exp(weibit / beta)
rate = power_rate(n)
vc = breakdown_voltage(1.0, rate)
slope_v = beta * (n + 1)

# Percolation: random filling of cells plus the defect growth equation
rng = np.random.default_rng(7)
columns, devices = 2000, 4000
critical = []
for _ in range(devices // 200):
    filling = rng.random((200, columns, cells_per_column))
    critical.append(filling.max(axis=2).min(axis=1))
critical = np.log(np.concatenate(critical))
fraction_scale = columns ** (-1.0 / cells_per_column)


def log_defect_fraction(voltage_of_time, times, max_step):
    def growth(t, y):
        drive = (fraction_scale * np.exp(-y)) ** (1.0 / growth_exponent)
        return growth_exponent * drive * rate(voltage_of_time(t))
    solution = solve_ivp(growth, (times[0], times[-1]), [np.log(1e-6)],
                         t_eval=times, max_step=max_step,
                         rtol=1e-8, atol=1e-10)
    assert solution.success
    return solution.y[0]


hold_times = np.geomspace(1e-3, 3e4, 4000)
hold_fraction = log_defect_fraction(lambda t: v0, hold_times, np.inf)
ramp_times = np.linspace(1.0, 4.0, 4000) / ramp_rate
ramp_fraction = log_defect_fraction(lambda t: ramp_rate * t, ramp_times, 0.1)
log_t = np.interp(critical, hold_fraction, np.log(hold_times))
log_v = np.interp(critical, ramp_fraction, np.log(ramp_rate * ramp_times))
gumbel = np.pi / np.sqrt(6.0)   # standard deviation of ln(Weibull) times slope
mc_beta, mc_slope_v = gumbel / log_t.std(), gumbel / log_v.std()
# sampling error of a standard deviation is about 1.7 percent here
assert abs(mc_beta / beta - 1) < 0.06
assert abs(mc_slope_v / slope_v - 1) < 0.06
assert abs(mc_slope_v / mc_beta / (n + 1) - 1) < 2e-3
ordered = np.exp(np.sort(log_v))
predicted = 1 - np.exp(-(ordered / scale_formula(n)) ** slope_v)
ks_distance = np.max(np.abs(predicted - (np.arange(devices) + 0.5) / devices))
assert ks_distance < 0.03

# Equivalent time, damage window and recovery of n from two ramp rates
equivalent_time = vc / (ramp_rate * (n + 1))
assert np.isclose(equivalent_time, 1 / rate(vc), rtol=1e-8)
v_window = vc * 0.1 ** (1 / (n + 1))
assert np.isclose(damage(v_window, rate), 0.1, rtol=1e-7)
vc_fast = breakdown_voltage(1.0, rate, 10 * ramp_rate)
n_recovered = np.log(10) / np.log(vc_fast / vc) - 1
assert abs(n_recovered - n) < 1e-5


# Adding hazards instead of damage: same slope, other scale
def cumulative_hazard(v):
    return quad(lambda t: beta * t ** (beta - 1) * rate(ramp_rate * t) ** beta,
                0, v / ramp_rate, epsabs=0, epsrel=1e-11, limit=200)[0]


vc_hazard = brentq(lambda v: np.log(cumulative_hazard(v)), 2.0, 6.0)
assert np.isclose(vc_hazard, vc * (n + 1) ** ((1 / beta - 1) / (n + 1)),
                  rtol=1e-7)
assert np.isclose(log_slope(cumulative_hazard, vc_hazard), slope_v, rtol=1e-5)

# Exponential acceleration law with equal lifetime and log-slope at v0
vc_exp = breakdown_voltage(1.0, exponential_rate)
local_exp = []
for v in (0.95 * vc_exp, vc_exp):
    x = n * v / v0
    local_exp.append(beta * log_slope(lambda u: damage(u, exponential_rate), v))
    assert np.isclose(local_exp[-1], beta * x / (1 - np.exp(-x)), rtol=1e-4)

# Ramp that starts too late
v_start = 3.3
late = []
for v in (v05, vc):
    late.append(beta * log_slope(lambda u: damage(u, rate, start=v_start), v))
    expected = slope_v / (1 - (v_start / v) ** (n + 1))
    assert np.isclose(late[-1], expected, rtol=1e-4)

# Staircase with the same mean ramp rate. The scale is interpolated from the
# cumulative failed fraction at the end of each level. Breakdown voltages
# recorded as whole levels are rounded up, which nearly cancels this shift on
# average, so they must not be corrected by it.
v_step = 0.02
levels = v_step * np.arange(1, 251)
stair_damage = np.cumsum(rate(levels)) * v_step / ramp_rate
k = int(round(vc / v_step))
stair_ratio = stair_damage[k - 1] / damage(levels[k - 1], rate)
assert abs(stair_ratio - 1 - (n + 1) / (2 * k)
           - n * (n + 1) / (12 * k ** 2)) < 1e-4
vc_stair = np.exp(np.interp(0, np.log(stair_damage), np.log(levels)))
slope_stair = beta * (np.log(stair_damage[k] / stair_damage[k - 2])
                      / np.log(levels[k] / levels[k - 2]))

# Device-to-device spread of v0 (common n), then of n (common v0)
spread_v0, spread_n, samples = 0.01, 2.0, 400000
log_age = np.log(rng.exponential(size=samples)) / beta
log_shift = rng.normal(0, spread_v0, samples)
table_v = np.linspace(2.0, 4.8, 400)
table_d = np.log([damage(v, rate) for v in table_v])
mixed_t = log_age + n * log_shift
mixed_v = np.interp(mixed_t, table_d, np.log(table_v))
pure_spread = gumbel / slope_v
mixed_spread = np.hypot(pure_spread, n * spread_v0 / (n + 1))
assert abs(mixed_v.std() / mixed_spread - 1) < 0.01
ratio_v0 = mixed_t.std() / mixed_v.std()
assert abs(ratio_v0 / (n + 1) - 1) < 1e-3
n_device = rng.normal(n, spread_n, samples)
log_v_n = (log_age + np.log((n_device + 1) * ramp_rate * tau0 / v0)) \
    / (n_device + 1) 
ratio_n = log_age.std() / log_v_n.std()
assert ratio_n < n + 0.5

# Tunnelling current, with the whole gate voltage across the oxide
barrier_ev, oxide_mass, series_ohm = 3.1, 0.42, 100.0
mass = oxide_mass * const.m_e


def tunnel_exponent(v):
    remaining = np.maximum(barrier_ev - v, 0.0)
    energy_term = (barrier_ev ** 1.5 - remaining ** 1.5) * const.e ** 1.5
    force = const.e * v / thickness
    return 4 * np.sqrt(2 * mass) * energy_term / (3 * const.hbar * force)


# Direct integral of the decay constant over the forbidden part of the oxide;
# the integrand is kept of order one and only the relative error counts
for v in (2.5, vc):
    end = min(thickness, barrier_ev * thickness / v)
    mean_root = quad(lambda s: np.sqrt(max(0.0, barrier_ev
                     - v * s * end / thickness)), 0, 1,
                     epsabs=0.0, epsrel=1e-9, limit=200)[0]
    mean_decay = np.sqrt(2 * mass * const.e) * mean_root / const.hbar
    assert np.isclose(2 * mean_decay * end, tunnel_exponent(v), rtol=1e-6)


def current(v):
    field = v / thickness
    prefactor = const.e ** 2 * field ** 2 / (8 * np.pi * const.h * barrier_ev)
    return area * prefactor / oxide_mass * np.exp(-tunnel_exponent(v))


def with_series_resistance(ohm):
    inner = np.linspace(1.0, 3.9, 40001)
    applied = inner + ohm * current(inner)
    total = cumulative_trapezoid(rate(inner), applied) / ramp_rate
    log_d, log_applied = np.log(total), np.log(applied[1:])
    scale = np.exp(np.interp(0, log_d, log_applied))
    nearby = np.interp(np.log(scale) + np.array([-1e-3, 1e-3]),
                       log_applied, log_d)
    return scale, beta * (nearby[1] - nearby[0]) / 2e-3


check_scale, check_slope = with_series_resistance(0.0)
assert np.isclose(check_scale, vc, rtol=1e-5)
assert np.isclose(check_slope, slope_v, rtol=1e-3)
vc_series, slope_series = with_series_resistance(series_ohm)
assert vc_series > vc and slope_series < slope_v

# Self-heating: disc-shaped source on a silicon half-space
silicon_conductivity, activation_ev = 100.0, 0.7
radius = np.sqrt(area / np.pi)
heating = current(vc) * vc / (4 * silicon_conductivity * radius)
boltzmann_ev = const.k / const.e
speedup = np.exp(activation_ev / boltzmann_ev
                 * (1 / temperature - 1 / (temperature + heating)))

cell_size = thickness / cells_per_column
real_columns = area / cell_size ** 2
print(f"voltage exponent n: {n:.0f}; growth exponent a: {growth_exponent}")
print(f"cells per column m: {cells_per_column}; time slope beta: {beta:.2f}")
print(f"reference voltage V0: {v0:.1f} V; lifetime tau0: {tau0:.0f} s")
print(f"ramp rate: {ramp_rate:.1f} V/s; temperature: {temperature:.0f} K")
print(f"thickness: {thickness*1e9:.1f} nm; area: {area*1e12:.0f} um^2")
print(f"cell size: {cell_size*1e9:.1f} nm; columns: {real_columns:.2e}")
print("defective fraction at D = 1:",
      f"{real_columns**(-1/cells_per_column):.2e}")
print(f"ramp slope beta(n+1): {slope_v:.1f}")
print(f"ramp scale Vc: {vc:.4f} V; Vc/thickness: {vc/thickness/1e8:.1f} MV/cm")
print(f"ramp 5, 50, 95 percent: {v05:.3f}, {v50:.3f}, {v95:.3f} V")
print(f"time at V0, 5, 50, 95 percent: {t05:.1f}, {t50:.0f}, {t95:.0f} s")
print(f"ramp duration to Vc: {vc/ramp_rate:.1f} s")
print(f"equivalent time at Vc: {equivalent_time:.3f} s")
print(f"90 percent of damage at Vc is done above: {v_window:.3f} V")
print(f"Vc at ten times the ramp rate: {vc_fast:.4f} V")
print(f"n recovered from two ramp rates: {n_recovered:.3f}")
print(f"Monte Carlo devices: {devices}; columns in each: {columns}")
print(f"Monte Carlo time slope: {mc_beta:.3f}; ramp slope: {mc_slope_v:.2f}")
print(f"Monte Carlo slope ratio: {mc_slope_v/mc_beta:.3f}")
print(f"Monte Carlo largest distance from ramp law: {ks_distance:.4f}")
print(f"added hazards: Vc = {vc_hazard:.4f} V, same slope")
print(f"added hazards: shift of Vc = {(vc_hazard-vc)*1e3:.1f} mV")
print(f"exponential law: Vc = {vc_exp:.4f} V")
print("exponential law local slope at 0.95 Vc and Vc:",
      f"{local_exp[0]:.1f}, {local_exp[1]:.1f}")
print(f"late start voltage: {v_start:.1f} V")
print(f"late start local slope at {v05:.3f} V: {late[0]:.1f}")
print(f"late start local slope at {vc:.3f} V: {late[1]:.1f}")
print(f"staircase step: {v_step*1e3:.0f} mV; level number near Vc: {k}")
print(f"staircase damage / ramp damage: {stair_ratio:.4f}")
print(f"staircase shift of Vc interpolated from level ends: {(vc_stair-vc)*1e3:.1f} mV")
print(f"staircase local slope: {slope_stair:.2f}")
print(f"std of ln V, identical devices: {100*pure_spread:.2f} percent")
print(f"assumed V0 spread: {100*spread_v0:.1f} percent")
print(f"std of ln V with V0 spread: {100*mixed_spread:.2f} percent")
print(f"ratio of ln t to ln V spreads, V0 spread: {ratio_v0:.2f}")
print(f"ratio of the spreads, hold at reference voltage, n spread of {spread_n:.0f}: {ratio_n:.2f}")
print(f"barrier: {barrier_ev:.1f} eV; oxide mass: {oxide_mass:.2f} m_e")
print(f"tunnelling exponent at Vc: {tunnel_exponent(vc):.2f}")
print(f"tunnelling current density at Vc: {current(vc)/area/1e4:.0f} A/cm^2")
print(f"tunnelling current at Vc: {current(vc)*1e6:.1f} uA")
print(f"series resistance: {series_ohm:.0f} ohm;",
      f"drop at Vc: {series_ohm*current(vc)*1e3:.1f} mV")
print(f"series resistance shift of Vc: {(vc_series-vc)*1e3:.1f} mV")
print(f"series resistance local slope: {slope_series:.2f}")
print(f"silicon conductivity: {silicon_conductivity:.0f} W/(m K)")
print(f"self-heating at Vc: {heating:.2f} K")
print(f"activation energy: {activation_ev:.1f} eV;",
      f"damage speed-up by heating: {speedup:.4f}")
print("all assertions hold")
```

Printed output:

```
voltage exponent n: 40; growth exponent a: 0.6
cells per column m: 2; time slope beta: 1.20
reference voltage V0: 3.0 V; lifetime tau0: 1000 s
ramp rate: 0.1 V/s; temperature: 398 K
thickness: 2.0 nm; area: 10 um^2
cell size: 1.0 nm; columns: 1.00e+07
defective fraction at D = 1: 3.16e-04
ramp slope beta(n+1): 49.2
ramp scale Vc: 3.5777 V; Vc/thickness: 17.9 MV/cm
ramp 5, 50, 95 percent: 3.368, 3.551, 3.658 V
time at V0, 5, 50, 95 percent: 84.1, 737, 2495 s
ramp duration to Vc: 35.8 s
equivalent time at Vc: 0.873 s
90 percent of damage at Vc is done above: 3.382 V
Vc at ten times the ramp rate: 3.7843 V
n recovered from two ramp rates: 40.000
Monte Carlo devices: 4000; columns in each: 2000
Monte Carlo time slope: 1.188; ramp slope: 48.70
Monte Carlo slope ratio: 40.999
Monte Carlo largest distance from ramp law: 0.0095
added hazards: Vc = 3.5241 V, same slope
added hazards: shift of Vc = -53.6 mV
exponential law: Vc = 3.5397 V
exponential law local slope at 0.95 Vc and Vc: 53.8, 56.6
late start voltage: 3.3 V
late start local slope at 3.368 V: 86.8
late start local slope at 3.578 V: 51.1
staircase step: 20 mV; level number near Vc: 179
staircase damage / ramp damage: 1.1188
staircase shift of Vc interpolated from level ends: -9.8 mV
staircase local slope: 49.07
std of ln V, identical devices: 2.61 percent
assumed V0 spread: 1.0 percent
std of ln V with V0 spread: 2.78 percent
ratio of ln t to ln V spreads, V0 spread: 41.00
ratio of the spreads, hold at reference voltage, n spread of 2: 39.51
barrier: 3.1 eV; oxide mass: 0.42 m_e
tunnelling exponent at Vc: 13.51
tunnelling current density at Vc: 516 A/cm^2
tunnelling current at Vc: 51.6 uA
series resistance: 100 ohm; drop at Vc: 5.2 mV
series resistance shift of Vc: 3.7 mV
series resistance local slope: 48.47
silicon conductivity: 100 W/(m K)
self-heating at Vc: 0.26 K
activation energy: 0.7 eV; damage speed-up by heating: 1.0133
all assertions hold
```
